\section*{The ionic--covalent crossing: what moves it, opens it and narrows it}

\paragraph{The question.}
A metal atom M and a halogen atom X, a model pair of the LiF kind, are held at a distance $R$. The electronic state is confined to two real, normalised singlet configurations of the same symmetry: the covalent $\phi_1$, with one bonding electron on each atom, and the ionic $\phi_2$, with both on X. Their energy curves $H_{11}(R)$ and $H_{22}(R)$, the diabats, cross at a radius $R_c$. There the two eigenvalues are separated by a gap $G$, and the eigenstates exchange character over a width $w$. In which direction, and by how much, do $R_c$, $G$, $w$ and the probability $P$ of a jump between the eigenstates change when (a) the electron affinity of X is lowered, (b) the neutral pair is excited, (c) the ions are made more polarisable, (d) an electric field is applied along the axis, (e) the overlap is raised, or (f) M is replaced by a lighter isotope?

\paragraph{Where the $R^{-4}$ term comes from.}
We use SI units with $k=e^2/4\pi\varepsilon_0$ and count energies from the separated ground-state atoms. The covalent diabat is taken as flat, $H_{11}=E_{\rm exc}$, the excitation energy of the neutral pair. Making the separated ions costs $I-A$, the ionisation energy of M less the electron affinity of X. The ions are point charges with polarisabilities $4\pi\varepsilon_0\alpha_\pm$, so that $\alpha=\alpha_++\alpha_-$ is a volume. Each ion sits in the field $e/4\pi\varepsilon_0R^2$ of the other and acquires a dipole $e\alpha_\pm/R^2$. Its energy changes by minus half the product of dipole and field, $-k\alpha_\pm/2R^4$. The interaction between the two induced dipoles is left out of the model. Then
\begin{equation}
d(R)=H_{22}-H_{11}=\Delta-\frac{k}{R}-\frac{k\alpha}{2R^4},\qquad \Delta=I-A-E_{\rm exc},
\label{eq:d}
\end{equation}
and the diabats cross where
\begin{equation}
\frac{k}{R_c}+\frac{k\alpha}{2R_c^4}=\Delta .
\label{eq:cross}
\end{equation}
The left side falls monotonically from infinity to zero, so there is one crossing for $\Delta>0$ and none otherwise. With $u=\alpha/R_c^3$, the slope and the relative curvature at the crossing are
\begin{equation}
f=d'(R_c)=\frac{k}{R_c^2}(1+2u),\qquad
b=-\frac{d''(R_c)}{f}=\frac{2}{R_c}\,\frac{1+5u}{1+2u}.
\label{eq:slope}
\end{equation}

\paragraph{Why the overlap enters the gap.}
Let $S=\langle\phi_1|\phi_2\rangle$, with $|S|<1$, and $\bar H=(H_{11}+H_{22})/2$. Adding a constant $C$ to the Hamiltonian adds $C$ to $\bar H$ and $SC$ to $H_{12}$. The combination $t=S\bar H-H_{12}$ is therefore independent of the energy zero, and we choose the sign of $\phi_2$ so that $t>0$. In Pauli matrices the overlap matrix is $\mathbf S=1+S\sigma_x$ and the Hamiltonian matrix is $\mathbf H=\bar H\mathbf S-t\sigma_x-\tfrac12 d\,\sigma_z$.

Multiplying on both sides by $\mathbf S^{-1/2}$ takes us to orthonormal functions $\chi_1,\chi_2$. Since $\sigma_x$ commutes with $\mathbf S$, it becomes $(\sigma_x-S)/(1-S^2)$. Since $\sigma_z$ anticommutes with $\sigma_x$, it becomes $\sigma_z/\sqrt{1-S^2}$. Hence
\begin{equation}
\mathbf S^{-1/2}\mathbf H\,\mathbf S^{-1/2}=\bar H+S\beta+
\begin{pmatrix}-D/2&-\beta\\-\beta&D/2\end{pmatrix},\qquad
\beta=\frac{t}{1-S^2},\quad D=\frac{d}{\sqrt{1-S^2}}.
\label{eq:matrix}
\end{equation}
The eigenvalues differ by $\sqrt{D^2+4\beta^2}$. At the crossing $D=0$ and $\bar H=H_{11}$, so
\begin{equation}
G=2\beta(R_c)=\frac{2\,|H_{12}-SH_{11}|}{1-S^2}.
\label{eq:gap}
\end{equation}

\paragraph{What makes the coupling a Lorentzian.}
The lower and upper eigenstates of \eqref{eq:matrix} are $\psi_-=\sin\theta\,\chi_1+\cos\theta\,\chi_2$ and $\psi_+=\cos\theta\,\chi_1-\sin\theta\,\chi_2$, with
\begin{equation}
\theta=\frac{\pi}{4}+\frac12\arctan\frac{D}{2\beta}.
\end{equation}
We take the $\chi$ to be diabatic in the strict sense, $\langle\chi_1|\partial_R\chi_2\rangle=0$. The nonadiabatic coupling is then the rate at which the angle turns:
\begin{equation}
\tau=\langle\psi_+|\partial_R\psi_-\rangle=\frac{d\theta}{dR}=\frac{\beta D'-D\beta'}{D^2+4\beta^2}.
\label{eq:tau}
\end{equation}
The linear model adds two premises: $\beta$ and $S$ keep their values at $R_c$, and $d=fx$ with $x=R-R_c$. These give
\begin{equation}
\tau=\frac{w/4}{x^2+w^2/4},\qquad w=2\sqrt{1-S^2}\,\frac{G}{f}.
\label{eq:lorentz}
\end{equation}
The peak is $1/w$ and the full width at half maximum is $w$. The area over all $x$ is $\pi/2$, because $\theta$ runs from $0$ to $\pi/2$. A change that narrows the peak thus raises it by the same factor. For $S=\alpha=0$ the width reduces to $4|H_{12}|R_c^2/k$, with $k=1$ in atomic units.

\paragraph{The dipole switches over the same width.}
We take the dipole operator to be diagonal in the $\chi$, with the value zero for $\chi_1$. For $\chi_2$ the two induced dipoles oppose that of the charges, which leaves $p_i=e(R-\alpha/R^2)$. In the linear model the lower state has the dipole
\begin{equation}
p=p_i\cos^2\theta=\frac{p_i}{2}\left(1-\frac{x}{\sqrt{x^2+w^2/4}}\right).
\end{equation}
Between $x=-w/2$ and $x=w/2$ the ionic weight $\cos^2\theta$ falls from $(1+1/\sqrt2)/2$ to $(1-1/\sqrt2)/2$. Its slope at the crossing is $-1/w$, so a prediction for $w$ is also one for the sharpness of the switch.

\paragraph{What a moving pair does.}
Let $R$ pass through the crossing of the linear model at a constant speed $v$, set by the radial kinetic energy there, $K=\mu v^2/2$, where $\mu$ is the reduced mass. By the Landau--Zener formula, a pair that starts in $\psi_-$ far on one side ends in $\psi_+$ far on the other with probability
\begin{equation}
P=e^{-\Gamma},\qquad \Gamma=\frac{2\pi\beta^2\sqrt{1-S^2}}{\hbar vf}=\frac{\pi Gw}{4\hbar v}.
\label{eq:lz}
\end{equation}
The jump becomes more probable when the gap closes, the width shrinks or the speed rises.

\paragraph{The reference pair.}
We assume $I=5.4$~eV, $A=3.4$~eV, $\alpha=1$~\AA$^3$, $E_{\rm exc}=0$ and an overlap $S=0.05$ independent of $R$. For the coupling we assume
\begin{equation}
t(R)=t_0\,e^{-\kappa(R-R_0)},
\label{eq:t}
\end{equation}
with assumed values $t_0=20$~meV, $R_0=7.2$~\AA{} and $\kappa=1$~\AA$^{-1}$. All results below belong to this model and are not data on the LiF molecule. The masses are $m_{\rm M}=7$~amu and $m_{\rm X}=19$~amu, and $K=1$~eV in every case.

Equations \eqref{eq:cross} and \eqref{eq:slope} give $R_c=7.209$~\AA, $f=0.279$~eV/\AA{} and $b=0.280$~\AA$^{-1}$. The gap is $G=39.7$~meV, the width is $w=0.285$~\AA{} and the peak is $3.51$~\AA$^{-1}$. The ionic dipole at the crossing is $34.5$~debye, and $\Gamma=0.220$ gives $P=0.803$. Equation \eqref{eq:tau} with the unexpanded $d(R)$ and $t(R)$ has a peak of $3.56$~\AA$^{-1}$ and a full width of $0.277$~\AA. Below, $w$ means the width of the linear model.

\paragraph{One rule for the first four changes.}
Each of (a) to (d) adds a function $U(R)$ to $d(R)$ and, by premise, leaves $t(R)$ and $S$ as they are. To first order in $U$ the new crossing obeys $f\,\delta R_c+U(R_c)=0$. The gap follows \eqref{eq:t} to the new radius. The slope changes by $\delta f=-bf\,\delta R_c+U'(R_c)$, and $w$ is proportional to $G/f$. Therefore
\begin{equation}
\delta R_c=-\frac{U(R_c)}{f},\qquad
\delta\ln G=-\kappa\,\delta R_c,\qquad
\delta\ln w=-(\kappa-b)\,\delta R_c-\frac{U'(R_c)}{f}.
\label{eq:rule}
\end{equation}
An outward shift thus acts on the width in two ways: the weaker coupling narrows it, and the flatter Coulomb curve widens it. The reference pair has $\kappa>b$, so the first effect wins. Each estimate from \eqref{eq:rule} is followed by a calculation, which solves $d+U=0$ without expansion and evaluates \eqref{eq:gap} and \eqref{eq:lorentz} at the new root.

\paragraph{(a) A lower electron affinity.}
Lower $A$ by an assumed $0.1$~eV. The ionic curve rises by this constant $U$, so the ions must come closer to make up the cost. The crossing moves inward, the gap opens and the peak broadens. For $\alpha=0$ we have $R_c=k/\Delta$ and $\delta\ln G=\kappa R_c\,\delta\Delta/\Delta$, so a relative change of $\Delta$ is amplified in the gap by $\kappa R_c$, here $7.21$. The rule predicts $\delta R_c=-0.359$~\AA{} and $\delta\ln G=0.359$.

The calculation gives $R_c=6.868$~\AA, $G=55.9$~meV and $w=0.364$~\AA. Had $t$ been held fixed, the width would have fallen to $0.258$~\AA. The decay of the coupling therefore decides the sign of the response.

\paragraph{(b) An excited neutral pair.}
Replace $\phi_1$ by an excited covalent configuration of the same symmetry, with an assumed $E_{\rm exc}=0.5$~eV and the same law \eqref{eq:t}. Now $U=-E_{\rm exc}$, and the signs of (a) are reversed: the crossing moves outward, the gap closes and the peak sharpens. The rule predicts $\delta R_c=1.80$~\AA. By \eqref{eq:d}, $d''<0$, so $d$ lies below its tangent and reaches the value $E_{\rm exc}$ farther out than the tangent does. The estimate is thus a lower bound on the shift.

The calculation gives $R_c=9.605$~\AA, $G=3.62$~meV and $w=0.0462$~\AA. The peak is $6.16$ times as high as before. As $E_{\rm exc}$ approaches $I-A$, the crossing recedes to infinity.

\paragraph{(c) More polarisable ions.}
Raise $\alpha$ by an assumed $\delta\alpha=2$~\AA$^3$. Then $U=-k\,\delta\alpha/2R^4$ lowers the ionic curve, which moves the crossing outward and closes the gap. It also steepens the curve, with $U'/f=4\,\delta R_c/R_c$, and this adds to the narrowing:
\begin{equation}
\delta R_c=\frac{\delta\alpha}{2R_c^2(1+2u)},\qquad
\delta\ln w=-\left(\kappa-b+\frac{4}{R_c}\right)\delta R_c .
\end{equation}
The relative shift is set by $\delta\alpha/2R_c^3$, which is less than a hundredth, and the prediction is $\delta R_c=0.0191$~\AA.

The calculation gives $R_c=7.228$~\AA, $G=39.0$~meV and $w=0.278$~\AA.

\paragraph{(d) A field along the axis.}
Hold the axis fixed and apply $\mathcal E=0.1$~V/nm parallel to the ionic dipole. The diabats are kept to first order in the field, which adds $-\mathcal E p_i$ to $D$ in \eqref{eq:matrix} and hence $-\sqrt{1-S^2}\,\mathcal E p_i$ to $d$. Throughout (d) we neglect the correction of relative order $S^2$ in this term and take $U=-\mathcal E p_i(R)$. The ionic curve is lowered, the crossing moves outward and the gap closes. Since $p_i$ grows with $R$, the field flattens the curve, and this opposes the narrowing:
\begin{equation}
\delta R_c=\frac{\mathcal E p_i}{f},\qquad
\delta\ln w=-(\kappa-b)\,\delta R_c+\frac{e\mathcal E R_c^2}{k}.
\end{equation}
For $\alpha=0$ the second relation becomes $\delta\ln w=-(\kappa-3/R_c)\,\delta R_c$. The peak then narrows if $\kappa R_c>3$, a condition that the reference pair meets. The prediction is $\delta R_c=0.258$~\AA, and reversing the field reverses each first-order shift.

The calculation gives $R_c=7.488$~\AA, $G=30.1$~meV and $w=0.242$~\AA. For $\alpha=0$ the crossing condition is $e\mathcal ER^2-\Delta R+k=0$, whose inner root is the one followed here. The two roots merge at $\mathcal E=\Delta^2/4ek=0.694$~V/nm, and in a stronger field the ionic diabat is the lower one at every $R$.

\paragraph{(e) A larger overlap.}
Raise $S$ to an assumed $0.2$ at fixed $t$. Equation \eqref{eq:cross} does not contain $S$, so the crossing stays where it is. The gap scales as $(1-S^2)^{-1}$ and the width as $(1-S^2)^{-1/2}$, so both grow. To first order in $S^2$, $\delta\ln G=\delta(S^2)=0.0375$, and $\delta\ln w$ is half of that.

The calculation gives $G=41.3$~meV and $w=0.290$~\AA.

\paragraph{(f) A lighter isotope.}
Lower $m_{\rm M}$ to $6$~amu. The electronic Hamiltonian at fixed $R$ contains no nuclear mass, so $R_c$, $G$ and $w$ are unchanged. At the same $K$ the lighter pair moves faster and jumps more readily. By \eqref{eq:lz}, $\Gamma$ is proportional to $\sqrt\mu$, and to first order
\begin{equation}
\delta\ln\Gamma=\frac12\,\frac{m_{\rm X}}{m_{\rm M}+m_{\rm X}}\,\frac{\delta m_{\rm M}}{m_{\rm M}}=-0.0522.
\end{equation}
The calculation with the two reduced masses gives $\delta\ln\Gamma=-0.0575$.

\paragraph{The responses side by side.}
In the table, ``est.'' is the first-order estimate and ``calc.'' the calculated change, with $\delta\ln$ the logarithm of the new value over the old. The last column follows from \eqref{eq:lz} with the calculated values; the reference pair has $P=0.803$.

\begin{center}
\begin{tabular}{lrrrrrrr}
\hline
 & \multicolumn{2}{c}{$\delta R_c$ (\AA)} & \multicolumn{2}{c}{$\delta\ln G$} & \multicolumn{2}{c}{$\delta\ln w$} & $P$\\
 & est. & calc. & est. & calc. & est. & calc. & \\
\hline
(a) affinity & $-0.359$ & $-0.342$ & $0.359$ & $0.342$ & $0.259$ & $0.244$ & $0.674$\\
(b) excitation & $1.795$ & $2.396$ & $-1.795$ & $-2.396$ & $-1.293$ & $-1.819$ & $0.997$\\
(c) polarisability & $0.019$ & $0.019$ & $-0.019$ & $-0.019$ & $-0.024$ & $-0.024$ & $0.810$\\
(d) field & $0.258$ & $0.279$ & $-0.258$ & $-0.279$ & $-0.150$ & $-0.163$ & $0.868$\\
(e) overlap & 0 & 0 & $0.037$ & $0.038$ & $0.019$ & $0.019$ & $0.792$\\
(f) isotope & 0 & 0 & 0 & 0 & 0 & 0 & $0.813$\\
\hline
\end{tabular}
\end{center}

In (a) to (e) the gap and the width move in the same direction, so their effects on $\Gamma$ reinforce each other: $P$ falls in (a) and (e) and rises in (b), (c) and (d). In (f) it rises through the speed. In every row the logarithm of the peak height changes by $-\delta\ln w$, and the area under the coupling remains $\pi/2$.